# Why potential disturbances die out in a slot between grounded walls: verification in Python

```python
"""
Result under test: in a charge-free, uniformly filled slot of width s whose two
walls are grounded and whose floor is grounded or infinitely deep, the rms
potential N(z) across the slot obeys
    N(z) <= N(0) exp(-pi z/s),
and at single points |phi| <= (4/pi) max|mouth potential| exp(-pi z/s).
Symbols: x across the slot, z depth below the mouth, d depth of the floor,
q wavenumber along the slot, phi potential. The general tests use s = 1;
the wiring example uses nm and V. Fields are found by a finite-difference
solver that knows nothing of modes; outer edges left free are insulating.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

pi = np.pi


def solve_field(known, value, step, q=0.0):
    """Solve phi_xx + phi_zz = q^2 phi; rows are z, columns are x."""
    nz, nx = known.shape
    wz, wx = np.ones(nz), np.ones(nx)
    wz[[0, -1]] = 0.5
    wx[[0, -1]] = 0.5
    node = np.arange(nz * nx).reshape(nz, nx)
    start = np.concatenate([node[:, :-1].ravel(), node[:-1].ravel()])
    end = np.concatenate([node[:, 1:].ravel(), node[1:].ravel()])
    weight = np.concatenate([np.repeat(wz, nx - 1), np.tile(wx, nz - 1)])
    links = coo_matrix((weight, (start, end)), shape=(nz * nx, nz * nx))
    links = (links + links.T).tocsr()
    total = np.asarray(links.sum(axis=1)).ravel()
    total = total + (q * step) ** 2 * np.outer(wz, wx).ravel()
    matrix = (diags(total) - links).tocsr()
    fixed = np.flatnonzero(known.ravel())
    free = np.flatnonzero(~known.ravel())
    phi = np.where(known, value, 0.0).ravel()
    rows = matrix[free]
    phi[free] = spsolve(rows[:, free].tocsc(), -(rows[:, fixed] @ phi[fixed]))
    return phi.reshape(nz, nx)


def slot_field(mouth, depth, left=True, right=True, floor=True, q=0.0):
    """Slot of unit width; True means grounded, False means insulating."""
    n = len(mouth) - 1
    known = np.zeros((round(depth * n) + 1, n + 1), bool)
    value = np.zeros(known.shape)
    known[0], value[0] = True, mouth
    if left:
        known[:, 0], value[:, 0] = True, 0.0
    if right:
        known[:, -1], value[:, -1] = True, 0.0
    if floor:
        known[-1] = True
    return solve_field(known, value, 1.0 / n, q)


def rms(phi):
    return np.sqrt(trapezoid(phi**2, dx=1.0 / (phi.shape[1] - 1), axis=1))


# ---- no profile vanishing at both walls bends less than one half-wave
def shape(x):
    return x * (1 - x) * (1 + 2 * x**2)


def slope(x):
    return 1 - 2 * x + 6 * x**2 - 8 * x**3


bending = quad(lambda x: slope(x) ** 2, 0, 1)[0]
size = quad(lambda x: shape(x) ** 2, 0, 1)[0]
square = quad(lambda x: (slope(x) - pi * shape(x) / np.tan(pi * x)) ** 2,
              1e-9, 1 - 1e-9)[0]
assert abs(bending - pi**2 * size - square) < 1e-6
assert bending / size > pi**2

# ---- decay of a lopsided, discontinuous mouth profile
n = 60
x = np.linspace(0, 1, n + 1)
lopsided = np.where(x < 0.3, 1.0, np.where(x < 0.6, -0.3, 0.5))
grounded = slot_field(lopsided, 6)
spread = rms(grounded)
local_rate = np.log(spread[:3 * n] / spread[1:3 * n + 1]) * n
# mesh dispersion lowers the rate by (pi/n)^2/12 = 2.3e-4
assert local_rate.min() > pi * (1 - 5e-4)
z = np.arange(3 * n + 1) / n
assert np.all(spread[:3 * n + 1] <= spread[0] * np.exp(-pi * z) * (1 + 1e-9))


def deep_rate(phi):
    level = rms(phi)
    return np.log(level[2 * n] / level[3 * n])


rate_both = deep_rate(grounded)
one_free = slot_field(lopsided, 6, right=False)
rate_one = deep_rate(one_free)
two_free = slot_field(lopsided, 6, left=False, right=False)
mean_mouth = trapezoid(two_free[0], dx=1 / n)
mean_half = trapezoid(two_free[3 * n], dx=1 / n)
rate_q = deep_rate(slot_field(lopsided, 6, q=2.0))
assert abs(rate_both / pi - 1) < 1e-3
assert abs(rate_one / (pi / 2) - 1) < 1e-3
assert abs(mean_half / mean_mouth - 0.5) < 1e-6
assert abs(rate_q / np.sqrt(pi**2 + 4) - 1) < 1e-3

# ---- uniform mouth potential: closed form and the bound at single points
uniform = slot_field(np.ones(n + 1), 6)
for depth in (0.25, 0.5, 1.0, 2.0):
    for across in (0.25, 0.5):
        formula = 2 / pi * np.arctan(np.sin(pi * across) / np.sinh(pi * depth))
        mesh_value = uniform[round(depth * n), round(across * n)]
        assert abs(mesh_value / formula - 1) < 4e-3
envelope = np.exp(-pi * z)[:, None]
for field in (uniform, grounded):
    # accumulated mesh dispersion at z = 3 s is 0.2 percent
    assert np.max(np.abs(field[:3 * n + 1]) / envelope) < 4 / pi * 1.005
centre_quarter = uniform[n // 4, n // 2]
assert centre_quarter > np.exp(-pi / 4) * 1.1
early_rate = np.log(uniform[0, n // 2] / centre_quarter) / 0.25
assert early_rate < pi

# ---- floors
sine = np.sin(pi * x)
closed = slot_field(sine, 1)
opened = slot_field(sine, 1, floor=False)
assert abs(closed[n // 2, n // 2] * np.sinh(pi) / np.sinh(pi / 2) - 1) < 2e-3
assert abs(opened[n, n // 2] * np.cosh(pi) - 1) < 2e-3
floor_factor = opened[n, n // 2] / np.exp(-pi)
assert 1.5 < floor_factor < 2

# ---- wiring example, lengths in nm and potentials in V
s, line_width, d, gap, bias, eps_low = 20.0, 20.0, 40.0, 20.0, 0.7, 2.7


def wiring(step, lines=True, floor=True):
    """Half period: x from slot centre to line centre, z from plate to floor."""
    nx = round((s + line_width) / 2 / step) + 1
    nz = round((gap + d) / step) + 1
    top, edge = round(gap / step), round(s / 2 / step)
    known = np.zeros((nz, nx), bool)
    value = np.zeros((nz, nx))
    known[0], value[0] = True, bias
    if lines:
        known[top:, edge:] = True
    if floor:
        known[-1] = True
    return solve_field(known, value, step), top, edge


step = 0.125
phi, top, edge = wiring(step)
coarse, coarse_top, _ = wiring(2 * step)
bare, bare_top, _ = wiring(1.0, lines=False)
free_floor, _, _ = wiring(step, floor=False)
mouth = phi[top, :edge + 1]
half = np.arange(edge + 1) * step
amplitude = {m: 4 / s * trapezoid(mouth * np.cos(m * pi * half / s), dx=step)
             for m in (1, 3, 5)}


def depth_factor(m, depth):
    return np.sinh(m * pi * (d - depth) / s) / np.sinh(m * pi * d / s)


depths = (10, 20, 30)
full = {t: phi[top + round(t / step), 0] for t in depths}
one_mode = {t: amplitude[1] * depth_factor(1, t) for t in depths}
ceiling = {t: 4 / pi * mouth.max() * np.exp(-pi * t / s) for t in depths}
for t in depths:
    modes = sum(amplitude[m] * depth_factor(m, t) for m in amplitude)
    assert abs(modes / full[t] - 1) < 2e-3
    assert full[t] < ceiling[t]
without_lines = bare[bare_top + 20, 0]
assert abs(without_lines - bias * (d - 20) / (gap + d)) < 1e-9
mesh_shift = coarse[coarse_top + round(20 / (2 * step)), 0] / full[20] - 1
assert abs(mesh_shift) < 0.01


def slot_rms(row):
    return np.sqrt(2 / s * trapezoid(phi[row, :edge + 1] ** 2, dx=step))


rms_mouth, rms_20 = slot_rms(top), slot_rms(top + round(20 / step))
assert rms_20 <= rms_mouth * np.exp(-pi * 20 / s)
open_30 = free_floor[top + round(30 / step), 0]


# ---- neglected effects
def transverse_rate(eps_cell, screen_cell, h):
    """Slowest rate from -(eps X')' + screen X = rate^2 eps X, X = 0 at ends."""
    mass = (eps_cell[:-1] + eps_cell[1:]) / 2
    screen = (screen_cell[:-1] + screen_cell[1:]) / 2
    main = (2 * mass / h**2 + screen) / mass
    side = -eps_cell[1:-1] / h**2 / np.sqrt(mass[:-1] * mass[1:])
    lowest = eigh_tridiagonal(main, side, eigvals_only=True,
                              select='i', select_range=(0, 0))[0]
    return np.sqrt(lowest)


h = 0.01
cells = round(s / h)
ideal = pi / s
layer = 2.0
layer_rate = {}
for eps_layer in (5.0, 1.0):
    core = s - 2 * layer
    root = brentq(lambda k: eps_low * np.sin(k * core / 2) * np.sin(k * layer)
                  - eps_layer * np.cos(k * core / 2) * np.cos(k * layer),
                  1e-6, pi / core)
    eps_cell = np.full(cells, eps_low)
    eps_cell[:round(layer / h)] = eps_layer
    eps_cell[-round(layer / h):] = eps_layer
    check = transverse_rate(eps_cell, np.zeros(cells), h)
    assert abs(check / root - 1) < 2e-4
    layer_rate[eps_layer] = root / ideal
assert layer_rate[1.0] < 1 < layer_rate[5.0]

density = 8e28
fermi = const.hbar**2 * (3 * pi**2 * density) ** (2 / 3) / (2 * const.m_e)
screening = 1e9 * np.sqrt(2 * const.epsilon_0 * fermi / (3 * density * const.e**2))
metal_root = brentq(lambda k: eps_low * k * np.sin(k * s / 2)
                    - np.sqrt(screening**-2 - k**2) * np.cos(k * s / 2),
                    0.5 * ideal, ideal)
metal = round(1.0 / h)
eps_cell = np.concatenate([np.ones(metal), np.full(cells, eps_low), np.ones(metal)])
screen_cell = np.zeros(cells + 2 * metal)
screen_cell[:metal] = screening**-2
screen_cell[-metal:] = screening**-2
assert abs(transverse_rate(eps_cell, screen_cell, h) / metal_root - 1) < 2e-4
assert abs(metal_root * (s + 2 * eps_low * screening) / pi - 1) < 1e-3

r, angle, power = sp.symbols('r angle power', positive=True)
wedge = r**(-power) * sp.cos(power * angle)
laplacian = (sp.diff(wedge, r, 2) + sp.diff(wedge, r) / r
             + sp.diff(wedge, angle, 2) / r**2)
assert sp.simplify(laplacian) == 0
taper_deg = 2.0
taper = np.radians(taper_deg)
tapered = (1 + 2 * 20 * np.tan(taper) / s) ** (-pi / (2 * taper))
taper_ratio = tapered / np.exp(-pi * 20 / s)

charge_cm3 = 1e17
source = charge_cm3 * 1e6 * const.e / (eps_low * const.epsilon_0)
charge_potential = source * (s * 1e-9) ** 2 / 8
inner = 39
second = 2 * np.eye(inner) - np.eye(inner, k=1) - np.eye(inner, k=-1)
spacing = s * 1e-9 / (inner + 1)
direct = np.linalg.solve(second, np.full(inner, source * spacing**2))
assert abs(direct[inner // 2] / charge_potential - 1) < 1e-9

grad_z, grad_x = np.gradient(phi, step)
back = round(1 / step)
corner_field = 10 * np.hypot(grad_z[top - back, edge - back],
                             grad_x[top - back, edge - back])
breakdown = 5.0
assert corner_field < breakdown
barrier = 3.0
mean_barrier = (barrier - bias / 2) * const.e
tunnel = 2 * np.sqrt(2 * const.m_e * mean_barrier) / const.hbar * gap * 1e-9
frequency = 10e9
wave_part = eps_low * (2 * pi * frequency / const.c) ** 2 / (ideal * 1e9) ** 2
temperature = 378.0
degeneracy = const.k * temperature / fermi

print("GENERAL TESTS (slot width s = 1, mesh s/60)")
print(f"smallest local rms decay rate, grounded walls: {local_rate.min()/pi:.4f} pi/s")
print(f"deep rate, both walls grounded: {rate_both/pi:.4f} pi/s")
print(f"deep rate, one wall insulating: {rate_one/pi:.4f} pi/s")
print(f"both insulating, floor at 6 s: mean at 3 s / mouth mean = {mean_half/mean_mouth:.4f}")
print(f"deep rate with q = 2/s along slot: {rate_q/pi:.4f} pi/s")
print(f"same from sqrt(pi^2 + 4)/s: {np.sqrt(pi**2+4)/pi:.4f} pi/s")
print(f"trial profile: bending/size = {bending/size:.3f}, pi^2 = {pi**2:.3f} (1/s^2)")
print(f"uniform mouth, centre at s/4: {centre_quarter:.4f} of mouth value")
print(f"exp(-pi/4) = {np.exp(-pi/4):.4f}; point-bound factor 4/pi = {4/pi:.4f}")
print(f"mean centre rate from mouth to s/4: {early_rate/pi:.3f} pi/s")
print(f"insulating floor at depth s: potential / exp(-pi) = {floor_factor:.3f}")
print("WIRING EXAMPLE")
print(f"spacing {s:.0f} nm, line width {line_width:.0f} nm, line height {d:.0f} nm")
print(f"plate {gap:.0f} nm above lines at {bias:.1f} V, relative permittivity {eps_low}")
print(f"decay length s/pi = {s/pi:.3f} nm; tenfold depth = {s*np.log(10)/pi:.2f} nm")
print(f"exp(-pi), drop over one spacing: {np.exp(-pi):.5f}")
print(f"mouth centre potential: {1e3*mouth.max():.2f} mV")
print(f"mode amplitudes n = 1, 3, 5: {1e3*amplitude[1]:.2f}, "
      f"{1e3*amplitude[3]:.2f}, {1e3*amplitude[5]:.2f} mV")
for t in depths:
    print(f"depth {t} nm: full field {1e3*full[t]:.3f}, first mode "
          f"{1e3*one_mode[t]:.3f}, point bound {1e3*ceiling[t]:.3f} mV")
print(f"rms potential: mouth {1e3*rms_mouth:.2f} mV, 20 nm deep {1e3*rms_20:.3f} mV")
print(f"rms bound at 20 nm: {1e3*rms_mouth*np.exp(-pi*20/s):.3f} mV")
print(f"potential at 20 nm depth with lines removed: {1e3*without_lines:.1f} mV")
print(f"mesh {2*step} nm against {step} nm, shift at 20 nm depth: {100*mesh_shift:.3f} %")
print("NEGLECTED EFFECTS")
print(f"insulating floor: potential at 30 nm depth {1e3*open_30:.3f} mV")
print(f"{layer:.0f} nm wall layers, permittivity 5: rate {layer_rate[5.0]:.4f} pi/s")
print(f"{layer:.0f} nm wall layers, permittivity 1: rate {layer_rate[1.0]:.4f} pi/s")
print(f"metal electron density {density:.0e} m^-3: screening length {screening:.4f} nm")
print(f"rate with Thomas-Fermi model of field penetration into metal: {metal_root/ideal:.4f} pi/s")
print(f"walls widening {taper_deg:.0f} deg each, mouth amplitude fixed: first mode at 20 nm x {taper_ratio:.3f}")
print(f"fixed charge {charge_cm3:.0e} e/cm^3, mouth and floor distant: centre potential {1e3*charge_potential:.1f} mV")
print(f"field 1 nm above line corner and 1 nm to its slot side: {corner_field:.3f} MV/cm")
print(f"mean field plate to line: {10*bias/gap:.3f} MV/cm; "
      f"rough breakdown input {breakdown:.0f} MV/cm")
print(f"tunnelling exponent, {barrier:.0f} eV barrier (rough), {gap:.0f} nm: {tunnel:.0f}")
print(f"relative change of squared rate from finite wavelength alone at {frequency/1e9:.0f} GHz: {wave_part:.1e}")
print(f"thermal energy / Fermi energy at {temperature:.0f} K: {degeneracy:.4f}")
print("all good")
```

Printed output:

```
GENERAL TESTS (slot width s = 1, mesh s/60)
smallest local rms decay rate, grounded walls: 0.9998 pi/s
deep rate, both walls grounded: 0.9998 pi/s
deep rate, one wall insulating: 0.5000 pi/s
both insulating, floor at 6 s: mean at 3 s / mouth mean = 0.5000
deep rate with q = 2/s along slot: 1.1852 pi/s
same from sqrt(pi^2 + 4)/s: 1.1854 pi/s
trial profile: bending/size = 12.327, pi^2 = 9.870 (1/s^2)
uniform mouth, centre at s/4: 0.5446 of mouth value
exp(-pi/4) = 0.4559; point-bound factor 4/pi = 1.2732
mean centre rate from mouth to s/4: 0.774 pi/s
insulating floor at depth s: potential / exp(-pi) = 1.998
WIRING EXAMPLE
spacing 20 nm, line width 20 nm, line height 40 nm
plate 20 nm above lines at 0.7 V, relative permittivity 2.7
decay length s/pi = 6.366 nm; tenfold depth = 14.66 nm
exp(-pi), drop over one spacing: 0.04321
mouth centre potential: 142.32 mV
mode amplitudes n = 1, 3, 5: 158.03, -21.39, 8.64 mV
depth 10 nm: full field 32.661, first mode 32.848, point bound 37.670 mV
depth 20 nm: full field 6.815, first mode 6.816, point bound 7.831 mV
depth 30 nm: full field 1.358, first mode 1.358, point bound 1.628 mV
rms potential: mouth 113.03 mV, 20 nm deep 4.820 mV
rms bound at 20 nm: 4.884 mV
potential at 20 nm depth with lines removed: 233.3 mV
mesh 0.25 nm against 0.125 nm, shift at 20 nm depth: -0.114 %
NEGLECTED EFFECTS
insulating floor: potential at 30 nm depth 1.481 mV
2 nm wall layers, permittivity 5: rate 1.0976 pi/s
2 nm wall layers, permittivity 1: rate 0.7783 pi/s
metal electron density 8e+28 m^-3: screening length 0.0558 nm
rate with Thomas-Fermi model of field penetration into metal: 0.9851 pi/s
walls widening 2 deg each, mouth amplitude fixed: first mode at 20 nm x 1.109
fixed charge 1e+17 e/cm^3, mouth and floor distant: centre potential 33.5 mV
field 1 nm above line corner and 1 nm to its slot side: 0.399 MV/cm
mean field plate to line: 0.350 MV/cm; rough breakdown input 5 MV/cm
tunnelling exponent, 3 eV barrier (rough), 20 nm: 334
relative change of squared rate from finite wavelength alone at 10 GHz: 4.8e-12
thermal energy / Fermi energy at 378 K: 0.0048
all good
```
